# Specular Intensity During Random Deposition Without Interlayer Transport: verification in Python

```python
# Result under test: random deposition without interlayer transport gives
# Poisson exposed fractions p_n = exp(-T) T^n / n!, T = t/tau, and a normalized
# kinematic specular intensity exp(-4 T sin^2(phase/2)); exp(-4 T) at phase pi.
# theta_n: coverage of layer n (theta_0 = 1); p_n = theta_n - theta_(n+1);
# tau: monolayer time; phase: vertical momentum transfer times layer spacing.
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.stats import poisson

STEPS = 1000  # time steps per monolayer


def growth(rim=0.0, theta_c=0.0, t_end=4, layers=30):
    """Integrate layer coverages by the midpoint rule.
    rim: strength of descent at island rims, flux rim*theta*(1-theta).
    theta_c: atoms on top of a layer descend while its coverage is below this."""
    def rate(th):
        exposed = th[:-1] - th[1:]
        inner = th[:-1]
        drop = np.where(inner < theta_c, exposed,
                        np.minimum(rim * inner * (1 - inner), exposed))
        drop[0] = 0.0  # nothing can descend below the substrate surface
        change = np.zeros_like(th)
        change[1:-1] = exposed[:-1] - drop[:-1] + drop[1:]
        return change

    th = np.zeros(layers + 2)
    th[0] = 1.0
    dt = 1.0 / STEPS
    history = [th.copy()]
    for _ in range(t_end * STEPS):
        th = th + dt * rate(th + 0.5 * dt * rate(th))
        history.append(th.copy())
    return np.array(history)


def amplitude(history, phase=np.pi):
    exposed = history[:, :-1] - history[:, 1:]
    return exposed @ np.exp(1j * phase * np.arange(exposed.shape[1]))


def largest_revival(intensity):
    """Largest intensity reached after a rise above an earlier minimum."""
    lowest = np.minimum.accumulate(intensity)
    risen = intensity > lowest * (1 + 1e-6) + 1e-12
    return float(intensity[risen].max()) if risen.any() else 0.0


# --- coverage equations against the Poisson law and the intensity law
ideal = growth()
T = np.arange(len(ideal)) / STEPS
for t in (0.5, 1.0, 2.0, 4.0):
    th = ideal[int(t * STEPS)]
    assert np.max(np.abs(th[:-1] - th[1:] - poisson.pmf(np.arange(31), t))) < 1e-5
for phase in (1.0, 2.5, np.pi):
    numeric = np.abs(amplitude(ideal, phase))**2
    assert np.max(np.abs(numeric - np.exp(-4 * T * np.sin(phase / 2)**2))) < 1e-5
I_ideal = np.abs(amplitude(ideal))**2
assert np.all(np.diff(I_ideal) < 0)
assert np.all(amplitude(ideal).real > 0)

# --- scattering from the whole crystal, with weak absorption per layer
damping = 1e-4
depth = np.arange(200000)
substrate = np.sum((-1.0)**depth * np.exp(-damping * depth))
film_n = np.arange(1, 32)
for t in (0.5, 1.0):
    film = np.sum(ideal[int(t * STEPS)][1:] * (-np.exp(damping))**film_n)
    assert abs(((substrate + film) / substrate)**2 / np.exp(-4 * t) - 1) < 0.005

# --- atoms thrown at random: layer fractions, amplitude and diffuse floor
rng = np.random.default_rng(5)
blocks, block_sites = 40000, 100
total = blocks * block_sites
heights = np.bincount(rng.integers(total, size=total), minlength=total)
fractions = np.bincount(heights, minlength=6)[:6] / total
assert np.max(np.abs(fractions - poisson.pmf(np.arange(6), 1.0))) < 2e-3
signs = 1.0 - 2.0 * (heights % 2)
assert abs(signs.mean() - np.exp(-2)) < 3e-3
block_intensity = np.mean(signs.reshape(blocks, block_sites).mean(axis=1)**2)
block_formula = np.exp(-4) + (1 - np.exp(-4)) / block_sites
assert abs(block_intensity - block_formula) < 1e-3


# --- atoms that move inside their layer but never leave it
def lattice_run(max_hops, seed, side=64):
    gen = random.Random(seed)
    n = side * side
    near = [((i // side) * side + (i + 1) % side,
             (i // side) * side + (i % side - 1) % side,
             (i + side) % n, (i - side) % n) for i in range(n)]
    height = [0] * n
    out = []
    for count in range(1, n + 1):
        site = gen.randrange(n)
        level = height[site]
        for _ in range(max_hops):
            if any(height[j] > level for j in near[site]):
                break  # caught by a step of the layer being built
            trial = near[site][gen.randrange(4)]
            if height[trial] == level:
                site = trial
        height[site] += 1
        if count in (n // 2, n):
            s = 1.0 - 2.0 * (np.array(height).reshape(side, side) % 2)
            out.append((s.mean(), np.mean(s * np.roll(s, 1, axis=1)) - s.mean()**2))
    return np.array(out)


runs = 6
mobile = np.mean([lattice_run(60, 100 + k) for k in range(runs)], axis=0)
frozen = np.mean([lattice_run(0, 200 + k) for k in range(runs)], axis=0)
for row, t in enumerate((0.5, 1.0)):
    sigma = np.sqrt((1 - np.exp(-4 * t)) / (64 * 64 * runs))
    assert abs(mobile[row, 0] - np.exp(-2 * t)) < 5 * sigma
    assert abs(frozen[row, 0] - np.exp(-2 * t)) < 5 * sigma
assert mobile[0, 1] > 0.1 and abs(frozen[0, 1]) < 0.05

# --- complete interlayer transport restores full oscillations
layerwise = np.abs(amplitude(growth(theta_c=0.999)))**2
assert np.max(np.abs(layerwise - (1 - 2 * (T % 1.0))**2)) < 0.03

# --- example: silver on Ag(111), rough typical material values
lattice_nm, tau, energy_keV, temp = 0.409, 60.0, 10.0, 150.0
hop_eV, edge_eV, prefactor = 0.10, 0.13, 1e12
spacing_nm, slit_deg, coherent_nm, absorb_um = 25.0, 0.02, 100.0, 10.0
d = lattice_nm / np.sqrt(3)
density = 4 / (np.sqrt(3) * lattice_nm**2)  # atoms per nm^2 in one layer
wavelength = const.h * const.c / (energy_keV * 1e3 * const.e) * 1e9
q = np.pi / d
angle = np.arcsin(wavelength / (4 * d))
assert abs(4 * np.pi * np.sin(angle) / wavelength * d - np.pi) < 1e-10

# island sizes are in site widths; R: radius of the area served by one island
R = np.sqrt(spacing_nm**2 * density / np.pi)
kT = const.k * temp / const.e
k_down = prefactor * np.exp(-(hop_eV + edge_eV) / kT)
r_c = (7 * k_down * tau * R**2 / np.pi**2)**(1 / 7)
theta_c = (r_c / R)**2


def pair_rate(theta):
    r = R * np.sqrt(theta)
    arrivals = np.pi * r**2 / tau
    return arrivals**2 * r / (2 * k_down)


assert abs(quad(lambda x: tau * pair_rate(x), 0, theta_c)[0] - 1) < 1e-6

# mean escape time from a small disc, by solving the random walk itself
disc = [(x, y) for x in range(-8, 9) for y in range(-8, 9) if x * x + y * y <= 64]
index = {site: i for i, site in enumerate(disc)}
walk = np.zeros((len(disc), len(disc)))
escape = edge_ratio = np.exp(-edge_eV / kT)
for (x, y), i in index.items():
    at_edge = False
    for step in ((x + 1, y), (x - 1, y), (x, y + 1), (x, y - 1)):
        if step in index:
            walk[i, i] += 1
            walk[i, index[step]] -= 1
        else:
            at_edge = True
    if at_edge:
        walk[i, i] += escape
mean_time = np.linalg.solve(walk, np.ones(len(disc))).mean()
time_ratio = mean_time / (8 / (2 * escape))
assert abs(time_ratio - 1) < 0.2  # square-lattice disc is not a true circle

rim_fraction = 2 * np.sqrt(0.5) / R  # one atomic row at half coverage
rim = 4 * rim_fraction
I_rim = np.abs(amplitude(growth(rim=rim)))**2
I_late = np.abs(amplitude(growth(theta_c=theta_c)))**2
I_both = np.abs(amplitude(growth(rim=rim, theta_c=theta_c)))**2

r_e = const.physical_constants['classical electron radius'][0] * 1e9
reflectivity = (4 * np.pi * r_e * density * 47 / q / 2)**2  # 47 electrons per atom
absorption = 2 * d / (absorb_um * 1e3 * np.sin(angle))
coherent_sites = coherent_nm**2 * density
floor = (1 - np.exp(-4)) / coherent_sites
acceptance = 2 * np.pi / wavelength * np.radians(slit_deg)

print(f"Ag lattice constant (rough input): {lattice_nm:.3f} nm")
print(f"layer spacing d: {d:.4f} nm")
print(f"atoms per layer: {density * 1e14:.3e} 1/cm2")
print(f"monolayer time tau (input): {tau:.0f} s")
print(f"flux: {density * 1e14 / tau:.3e} 1/(cm2 s)")
print(f"photon energy (input): {energy_keV:.1f} keV")
print(f"wavelength: {wavelength:.4f} nm")
print(f"out-of-phase q_z: {q:.3f} 1/nm")
print(f"out-of-phase grazing angle: {np.degrees(angle):.3f} deg")
print(f"1/e decay time tau/4: {tau / 4:.1f} s")
th1 = ideal[STEPS]
print("coverages 1-4 at t=tau:", " ".join(f"{v:.4f}" for v in th1[1:5]))
print("exposed 0-4 at t=tau:", " ".join(f"{v:.4f}" for v in (th1[:-1] - th1[1:])[:5]))
for t in (0.25, 0.5, 1.0, 2.0):
    i = int(t * STEPS)
    print(f"t={t * tau:.0f} s: I ideal {I_ideal[i]:.3e}, layerwise {(1 - 2 * (t % 1))**2:.3f}")
print(f"thrown atoms, amplitude at t=tau: {signs.mean():.4f}")
print(f"100-site blocks, mean I: {block_intensity:.5f}, formula {block_formula:.5f}")
print(f"amplitude at t=tau/2, mobile in layer: {mobile[0, 0]:.4f}")
print(f"amplitude at t=tau/2, frozen: {frozen[0, 0]:.4f}")
print(f"amplitude at t=tau/2, law: {np.exp(-1):.4f}")
print(f"neighbour correlation, mobile: {mobile[0, 1]:.3f}, frozen: {frozen[0, 1]:.3f}")
print(f"temperature (input): {temp:.0f} K")
print(f"hop barrier, extra edge barrier (rough): {hop_eV:.2f}, {edge_eV:.2f} eV")
print(f"attempt rate (rough): {prefactor:.1e} 1/s")
print(f"edge descent chance relative to a hop: {edge_ratio:.2e}")
print(f"descent rate from an edge site: {k_down:.3e} 1/s")
print(f"escape time, walk / estimate: {time_ratio:.3f}")
print(f"island spacing (rough input): {spacing_nm:.0f} nm")
print(f"radius R of area per island: {R:.1f} site widths")
print(f"critical radius r_c: {r_c:.1f} site widths")
print(f"critical coverage theta_c: {theta_c:.3f}")
print(f"rim sites at half coverage: {100 * rim_fraction:.2f} %")
print(f"rim descent strength a: {rim:.3f}")
for t in (0.5, 1.0, 2.0):
    i = int(t * STEPS)
    print(f"t={t * tau:.0f} s: I rim {I_rim[i]:.3e}, late {I_late[i]:.3e}, both {I_both[i]:.3e}")
print(f"largest revival up to 4 tau, rim only: {largest_revival(I_rim):.2e}")
print(f"largest revival up to 4 tau, late only: {largest_revival(I_late):.2e}")
print(f"largest revival up to 4 tau, both: {largest_revival(I_both):.2e}")
print(f"reflectivity bound at start: {reflectivity:.2e}")
print(f"absorption length (rough input): {absorb_um:.0f} um")
print(f"intensity absorbed per layer, in and out: {absorption:.2e}")
print(f"decay exponent at 1 % phase error: {4 * np.sin(0.99 * np.pi / 2)**2:.5f} per tau")
print(f"diffuse ring position: {2 * np.pi / spacing_nm:.3f} 1/nm")
print(f"detector slit (input): {slit_deg:.2f} deg")
print(f"detector acceptance, sideways: {acceptance:.4f} 1/nm")
print(f"coherent width (input): {coherent_nm:.0f} nm")
print(f"diffuse floor at t=tau for uncorrelated heights (islands can raise it): {floor:.2e}")
print("tests ok")
```

Printed output:

```
Ag lattice constant (rough input): 0.409 nm
layer spacing d: 0.2361 nm
atoms per layer: 1.381e+15 1/cm2
monolayer time tau (input): 60 s
flux: 2.301e+13 1/(cm2 s)
photon energy (input): 10.0 keV
wavelength: 0.1240 nm
out-of-phase q_z: 13.304 1/nm
out-of-phase grazing angle: 7.543 deg
1/e decay time tau/4: 15.0 s
coverages 1-4 at t=tau: 0.6321 0.2642 0.0803 0.0190
exposed 0-4 at t=tau: 0.3679 0.3679 0.1839 0.0613 0.0153
t=15 s: I ideal 3.679e-01, layerwise 0.250
t=30 s: I ideal 1.353e-01, layerwise 0.000
t=60 s: I ideal 1.832e-02, layerwise 1.000
t=120 s: I ideal 3.355e-04, layerwise 1.000
thrown atoms, amplitude at t=tau: 0.1353
100-site blocks, mean I: 0.02822, formula 0.02813
amplitude at t=tau/2, mobile in layer: 0.3626
amplitude at t=tau/2, frozen: 0.3732
amplitude at t=tau/2, law: 0.3679
neighbour correlation, mobile: 0.172, frozen: -0.000
temperature (input): 150 K
hop barrier, extra edge barrier (rough): 0.10, 0.13 eV
attempt rate (rough): 1.0e+12 1/s
edge descent chance relative to a hop: 4.29e-05
descent rate from an edge site: 1.872e+04 1/s
escape time, walk / estimate: 1.119
island spacing (rough input): 25 nm
radius R of area per island: 52.4 site widths
critical radius r_c: 21.6 site widths
critical coverage theta_c: 0.170
rim sites at half coverage: 2.70 %
rim descent strength a: 0.108
t=30 s: I rim 1.214e-01, late 1.496e-01, both 1.309e-01
t=60 s: I rim 1.225e-02, late 2.012e-02, both 1.660e-02
t=120 s: I rim 1.301e-04, late 1.504e-02, both 1.048e-02
largest revival up to 4 tau, rim only: 0.00e+00
largest revival up to 4 tau, late only: 1.79e-02
largest revival up to 4 tau, both: 1.43e-02
reflectivity bound at start: 7.46e-07
absorption length (rough input): 10 um
intensity absorbed per layer, in and out: 3.60e-04
decay exponent at 1 % phase error: 3.99901 per tau
diffuse ring position: 0.251 1/nm
detector slit (input): 0.02 deg
detector acceptance, sideways: 0.0177 1/nm
coherent width (input): 100 nm
diffuse floor at t=tau for uncorrelated heights (islands can raise it): 7.11e-06
tests ok
```
